Alternating anti-Bragg X-ray maxima in lattice-matched layer-by-layer heteroepitaxy, part 2

A film grows on a lattice-matched substrate while the specular X-ray intensity I = |F|² is followed at the anti-Bragg position, q d = π, with q the momentum transfer and d the layer spacing. The question is where the intensity maxima lie, and how high they are, when growth or interface is not ideal. Scattering is kinematic, amplitudes are in electrons, and the dose t is in layers.

A complete substrate layer scatters with factor s, a complete film layer with f, and σ = s/f. Layer n has phase factor (−1)^n; the whole substrate contributes s/2. The film coverages θ_n enter through A = θ₁ − θ₂ + θ₃ − … , and

F = s/2 − fA

I = |f|² [(A − Re σ/2)² + (Im σ)²/4].

In ideal growth A is a triangular wave, 0 at even completions and 1 at odd ones. Every completed layer is then a maximum if and only if Re σ lies in the window

0 < Re σ < 2.

For smooth A, every intensity maximum is a maximum of A where A > Re σ/2, or a minimum of A where A < Re σ/2.

The example is AlAs on GaAs(001) at 8.0 keV. Each layer is a cation plane with an arsenic plane above it, at relative phase π/2:

s = f_Ga + i f_As

f = f_Al + i f_As.

With f_Ga = 29.02, f_Al = 11.45 and f_As = 30.87, σ = 1.186 − 0.500i, and the ideal height ratio I_odd/I_even is 0.552.

To treat several layers growing at once, a rate model lets material land uniformly, one layer per unit of t. Exposed film atoms drop into open sites of the layer below at a rate set by a constant k:

dθ_n/dt = (θ_(n−1) − θ_n) + k(θ_(n+1) − θ_(n+2))(θ_(n−1) − θ_n) − k(θ_n − θ_(n+1))(θ_(n−2) − θ_(n−1)).

The substrate is full, so θ₀ = θ₋₁ = 1.

With k = 100 per layer time, the first three maxima appear at doses 1.048, 2.048 and 3.048, both for f = s and for AlAs on GaAs. They are late by 0.048 layers, but their spacing is one layer to the digits given. For this k the distance between maxima counts layers well, while a single maximum does not mark an exactly completed layer. With slower transport the spacings are slightly too long: for k = 10 the first is about 1.03 layers and the next few are about 1.01.

The sign of the delay can be derived for the first maximum when k is large. Let v = 1 − θ₁ be the unfilled part of layer 1 and h = θ₂ the part of layer 2 already present. The third layer returns its material quickly and can be neglected to leading order, so the dose is t = 1 − v + h. Near t = 1 both v and h are of order 1/√k. The leading rates are

dθ₁/dt = kvh

dθ₂/dt = 1 − kvh.

Their difference is dA/dt = 2kvh − 1. The maximum of A therefore comes when kvh has fallen to 1/2.

To find kvh at t = 1, set v = y/√k and t = 1 + τ/√k. From h = v + t − 1 it follows that h = (y + τ)/√k. Since dv/dt = −kvh,

dy/dτ = −y(y + τ).

With y = 1/u, dy/dτ = −(du/dτ)/u², and the equation becomes linear:

du/dτ = 1 + τu.

Its general solution is exp(τ²/2) times the sum of a constant and the integral of exp(−x²/2) from −∞ to τ. Well before completion layer 2 is nearly empty, so y ≈ −τ and u tends to zero as τ → −∞. This requires the constant to vanish:

u = exp(τ²/2) ∫ exp(−x²/2) dx, from x = −∞ to τ.

At τ = 0 the integral is √(π/2), so y = √(2/π). There h = v, and kvh = y² = 2/π, which exceeds 1/2. At dose 1, A is still rising, and its maximum comes later by an amount of order 1/√k. For k = 100 that scale is 0.1 layers, consistent with the delay of 0.048 found from the full equations.

Imperfect growth can also remove maxima. Suppose that each small region grows ideally, but that the regions are out of step: the local dose is t + wξ, where ξ has a normal distribution with zero mean and unit variance, and w is the rms spread in layers. The beam is assumed to average the amplitudes of these regions coherently. The dose is taken to be several times w, so that practically no region is still waiting to start.

The triangular wave A(t) has period 2, is even in t and has mean 1/2. The coefficient of cos(mπt) in its Fourier series is

a_m = 2 ∫₀¹ t cos(mπt) dt = 2[cos(mπ) − 1]/(mπ)²,

where integration by parts has been used and the boundary term vanishes because sin(mπ) = 0. For even m this is zero, and for odd m it is −4/(mπ)². Averaging cos[mπ(t + wξ)] over ξ multiplies each term by exp(−m²π²w²/2). The first term dominates for appreciable w:

A ≈ 1/2 − (4/π²) exp(−π²w²/2) cos(πt).

The extrema of A remain at whole doses, because this spread is symmetric, but they approach 1/2. All maxima survive while Re σ/2 lies between the lower and upper extrema. This requires (4/π²) exp(−π²w²/2) > |Re σ − 1|/2. The critical spread w_c is reached when the two sides are equal:

(8/π²) exp(−π²w_c²/2) = |Re σ − 1|

w_c² = (2/π²) ln[8/(π²|Re σ − 1|)].

For the example w_c = 0.547 layers. At this spread the next Fourier term is smaller than the first by the factor exp(−4π²w_c²)/9, which is below 10⁻⁵, so the approximation is sound. If |Re σ − 1| is close to 8/π² or larger, w_c is small or undefined in this formula and the full series must be used.

Above w_c the lower-lying maxima vanish. In the example Re σ > 1, so A stays below Re σ/2 and the intensity has maxima only where A is lowest, at even doses. A direct sum over doses from 3.5 to 10.5 shows 7 maxima at 0.9 w_c and 4 at 1.1 w_c. The spacing of the maxima has changed from one layer to two, although the growth rate has not changed. For Re σ = 1 there is no such threshold in this model. The value of w_c depends on the coherent average: if the regions are larger than the coherence length of the beam, their intensities add instead, and the odd maxima of the example vanish already at a spread of about 0.34 layers.

The surface itself may scatter differently from a cut crystal, because its top atoms are rearranged. Suppose that every exposed terrace, on substrate and film alike, carries the same extra amplitude g. The exposed fraction of level n is θ_n − θ_(n+1), with θ₀ = 1, and its phase factor is (−1)^n. The sum is

Σ_(n≥0) (−1)^n (θ_n − θ_(n+1)) = 1 + 2 Σ_(n≥1) (−1)^n θ_n = 1 − 2A.

The factor 2 arises because each θ_n appears once at level n and once, with opposite sign and opposite phase, at level n−1. The total amplitude becomes

F = s/2 − fA + g(1 − 2A) = (s + 2g)/2 − (f + 2g)A.

All previous results hold with s replaced by s + 2g and f by f + 2g. As a trial case, let a quarter of the top arsenic be missing, so that g = −i f_As/4. The effective factors are 29.02 + 15.44i and 11.45 + 15.44i, and the height ratio drops from 0.552 to 0.255. The alternation becomes stronger because the arsenic amplitude common to both materials is reduced. The effective Re σ rises to 1.55, and a larger deficit takes it out of the window: if the missing fraction of the top arsenic lies between about 0.36 and 0.64, Re σ exceeds 2 and the odd completions are minima. With half of it missing the arsenic drops out of the effective factors altogether and σ = 2.53, the cation-only value. This range is not remote, since the top arsenic plane of the β2(2×4) reconstruction of GaAs(001) is half empty.

An interface that is not abrupt can weaken the alternation or even reverse it, as a simple exchange model shows. Suppose that, each time a layer is added, a fraction p of the substrate cations in the old top layer moves up into the new one, in exchange for film cations. Call the original top substrate layer n = 0. After one film layer it retains a fraction 1 − p of its substrate cations, and layer 1 holds p. Repeating the step, after N film layers the substrate-cation fractions are

x_n = (1 − p)p^n for n < N

x_N = p^N.

They add to 1, so no cations are lost. With Δ = s − f, layer n has the scattering factor f + x_nΔ.

The untouched substrate below layer 0 contributes s/2 − s = −s/2, because the whole substrate gives s/2 and its top layer alone gives s. In the layers from 0 to N, the f terms add to f for even N and to 0 for odd N. For p < 1 and many layers, the terms in Δ add to

Σ_n (1 − p)(−p)^n = (1 − p)/(1 + p).

Writing −s/2 = −f/2 − Δ/2, the amplitudes at late completions are

F = ±f/2 + ΔS

S = (1 − p)/(1 + p) − 1/2 = (1 − 3p)/[2(1 + p)],

with the upper sign for even N. Subtracting the squared moduli leaves the cross terms:

I_even − I_odd = 2S Re(f̄Δ).

For p = 0, S = 1/2 and the abrupt result returns. At p = 1/3 the alternation at late completions vanishes for any pair of materials within this model, and beyond it the order of the late heights reverses. The first few completions can still differ at p = 1/3, because the exchange profile is not yet fully developed. In the example the late odd-to-even ratio is 0.650 for p = 0.1, 0.786 for p = 0.2, 1.000 for p = 1/3 and 1.272 for p = 0.5. Equal maxima therefore do not prove equal scattering factors. This calculation compares completed layers and does not follow the exchange within a layer, so it says nothing about the exact positions of the maxima.

The remaining effects were sized with rough inputs, one at a time, the others being held fixed. Dispersion corrections at 8 keV of −1.3 + 0.8i for Ga, −1.0 + 1.0i for As and 0.2 + 0.25i for Al change the ratio to 0.546. Lowering the Al form factor by 0.5 and raising that of As by 0.5 in each film layer gives 0.594. This overstates the transfer of half an electron, because valence charge is spread out: removing one valence electron from a free Al atom, or adding one to a free As atom, changes its form factor by only about 0.4 at this q; with that reduction the ratio is about 0.57. A thermal factor B = 0.02 nm² lowers every amplitude to 0.984 of its value, and if it is the same for all atoms it cancels in the ratio.

Errors in the phase accumulate with thickness. A film spacing 0.30 % larger than that of the substrate gives I(7)/I(8) = 0.627 for the seventh and eighth completions. If both materials expand by 0.35 % on heating and q is not readjusted, the ratio is 0.633. These two figures keep the phase between the planes of a pair at π/2; letting it grow with the spacing raises them by about 0.003 and 0.005. In thicker films the effect is larger: with refraction neglected, the ratio of an odd maximum to the next even one passes 1 between 30 and 40 layers in both cases, and the alternation then reverses although the interface is abrupt. In both cases the first seven maxima remain at whole doses in ideal growth: they are cusps, and a small change of slope does not move a cusp. Refraction changes the phase by about 2.6 × 10⁻³ rad per GaAs layer, less than either of these. Because the refractive index is slightly below 1, this change has the opposite sign, so it moves the reversal to thicker films, to about 45 layers for the strained film and about 39 for the heated crystal. It lowers I(7)/I(8) by about 0.015 in both cases; without any other detuning the ratio goes from 0.552 to about 0.549 for the first pair of completions and 0.539 for the seventh and eighth. A single layer reflects an amplitude of about 8 × 10⁻⁴, so multiple scattering is weak here.

AlAs on GaAs(001) is a real and nearly lattice-matched system, and the lattice constant used is typical of it. AlAs has a slightly larger lattice constant, and a film strained to fit the substrate is stretched along the normal, by roughly 0.1 to 0.3 % depending on temperature, so the 0.30 % tried above is an upper estimate. The assumption most open to doubt is the abrupt interface with a bulk-like surface. Gallium tends to segregate towards the surface during growth of aluminium-containing layers, and the arsenic coverage of the surface depends on temperature and arsenic supply. The trial cases for surface and interface move the ratio from 0.55 to between about 0.26 and 1.27, and an arsenic deficit near half a layer removes the odd maxima altogether in this model. The value 0.55 is thus the result for an abrupt, unreconstructed model, not a forecast for a particular growth run. A measured ratio constrains the interface profile only if the surface structure and the phase per layer are known independently.

For counting layers, the spacing of successive maxima can be used when three conditions hold: Re σ, with any surface correction included, lies inside the window; the phase per layer is close enough to π that the error accumulated over the film stays small; and the growth front is sharp enough to keep both sets of maxima. Even then the first spacings can exceed one layer by a few per cent, as the rate model with k = 10 shows. If one set fades during growth, the spacing of the maxima should be checked against the known dose before a change of growth rate is inferred. The main values quoted here are collected in the numerical output below.

Values computed for the example and the checks

```
lattice constant a = 0.565 nm; layer d = 0.2825 nm
q = 11.121 1/nm; phase per layer = 1.000 pi
photon energy = 8.0 keV; wavelength = 0.1550 nm
glancing angle = 7.88 degrees
form factor Ga = 29.02 electrons
form factor Al = 11.45 electrons
form factor As = 30.87 electrons
largest change with smaller basis = 0.029 electrons
GaAs layer s = 29.02 + 30.87 i electrons
AlAs layer f = 11.45 + 30.87 i electrons
sigma = s/f: real 1.186, imaginary -0.500
even peak |s|^2/4 = 448.7 electrons^2
odd peak |f-s/2|^2 = 247.6 electrons^2
odd/even peak ratio: formula 0.552, sum 0.552
ideal maxima at dose (layers): 1.000 2.000 3.000 4.000
ideal minima at dose (layers): 0.593 1.407 2.593 3.407
spacing of minima (layers): 0.814 1.186 0.814
minimum / even peak = 0.151
random complex ratios tested = 277
equal-height test, sigma=1+0.6i: ratio 1.000
critical out-of-step rms w_c = 0.547 layers
maxima in doses 3.5-10.5: 7 at 0.9 w_c, 4 at 1.1 w_c
rate model: transport constant = 100 per layer time
rate model homo maxima (layers): 1.048 2.048 3.048
rate model hetero maxima (layers): 1.048 2.048 3.048
first maximum late by 0.048 layers
exchange p = 0.000: late odd/even ratio = 0.552
exchange p = 0.100: late odd/even ratio = 0.650
exchange p = 0.200: late odd/even ratio = 0.786
exchange p = 0.333: late odd/even ratio = 1.000
exchange p = 0.500: late odd/even ratio = 1.272
ratio with rough dispersion = 0.546
ratio with 0.5 electron Al-to-As transfer = 0.594
ratio with quarter of top As missing = 0.255
film spacing +0.30 %: I(7)/I(8) = 0.627
thermal detuning 0.35 %: I(7)/I(8) = 0.633
rough attenuation length = 30 um
absorption exponent per layer = 6.87e-05
refraction phase per layer = 2.55e-03 rad
single-layer reflection amplitude = 8.45e-04
thermal amplitude factor, B = 0.02 nm^2: 0.984
```
